# Meyer-Neldel compensation in polaron hopping: phonon counting and its limits: verification in Python

```python
"""
Result under test: for uphill polaron hops that absorb n net phonons,
the cold prefactor is proportional to exp(-S) S**n / n!, so ln(prefactor)
rises with activation energy, locally linearly, while n < S.
S: total Huang-Rhys factor; s: factor of one mode; x: phonon energy / kT;
q = exp(-x); n: energy mismatch in phonon quanta; J: electronic coupling.
P_n: thermal Franck-Condon weight for net absorption of n phonons.
Activation energy: -d ln(rate)/d(1/kT); ln A = ln(rate) + energy/kT.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import ive
from scipy.stats import poisson


def ln_weight(n, S, x):
    """Logarithm of P_n; real n gives its smooth interpolation."""
    z = S / np.sinh(x / 2)
    return -S * np.tanh(x / 4) - n * x / 2 + np.log(ive(abs(n), z))


def activation_quanta(n, S, x):
    """Activation energy in phonon quanta, closed form, n >= 0."""
    z = S / np.sinh(x / 2)
    coth = 1 / np.tanh(x / 2)
    return (n * (1 + coth) / 2 + z * coth / 2 * ive(n + 1, z) / ive(n, z)
            - S / (2 * np.sinh(x / 2) ** 2))


def ln_prefactor(n, S, x):
    return ln_weight(n, S, x) + x * activation_quanta(n, S, x)


def displacement_matrix(s, size):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    return expm(math.sqrt(s) * (lower.T - lower))


def franck_condon_distribution(mode_factors, x, size=40):
    """Net absorption weights from oscillator matrix elements."""
    total = np.array([1.0])
    thermal = (1 - np.exp(-x)) * np.exp(-x * np.arange(size))
    for s in mode_factors:
        joint = displacement_matrix(s, size) ** 2 * thermal
        single = np.array([np.trace(joint, offset=k)
                           for k in range(-size + 1, size)])
        total = np.convolve(total, single)
    centre = len(mode_factors) * (size - 1)
    return total, centre


# Test: thermal weights of three unequal modes, and detailed balance.
factors = [0.3, 0.8, 1.1]
dist, mid = franck_condon_distribution(factors, 1.2)
for n in range(-4, 6):
    assert abs(np.log(dist[mid + n]) - ln_weight(n, 2.2, 1.2)) < 1e-8
for n in range(1, 6):
    assert abs(np.log(dist[mid + n] / dist[mid - n]) + 1.2 * n) < 1e-8

# Test: explicit sum over every way to take three phonons from four modes.
factors = [0.2, 0.5, 0.7, 0.9]
matrices = [displacement_matrix(s, 40) for s in factors]
explicit = 0.0
for choice in itertools.combinations_with_replacement(range(4), 3):
    explicit += np.prod([matrices[i][0, choice.count(i)] ** 2
                         for i in range(4)])
S_sum = sum(factors)
assert abs(explicit / (math.exp(-S_sum) * S_sum**3 / 6) - 1) < 1e-9
ways_distinct = len(list(itertools.combinations(range(8), 3)))
ways_repeat = len(list(itertools.combinations_with_replacement(range(8), 3)))
assert ways_distinct < 8**3 / 6 < ways_repeat

# Test: doubling the modes at fixed s adds ln 2 per phonon;
# splitting the same S among more modes changes nothing.
four, mid4 = franck_condon_distribution([0.3] * 4, 14.0)
eight, mid8 = franck_condon_distribution([0.3] * 8, 14.0)
one, mid1 = franck_condon_distribution([2.4], 14.0)
gain = np.log(eight[mid8 + 3] / eight[mid8 + 2]
              / (four[mid4 + 3] / four[mid4 + 2]))
assert abs(gain - math.log(2)) < 1e-3
for n in range(4):
    assert abs(eight[mid8 + n] / one[mid1 + n] - 1) < 1e-6

# Test: golden rule against exact two-site dynamics, hbar = omega = 1,
# averaged over mismatches spanning one quantum around n = 1.
# Population at two times is differenced to remove off-resonant tails.
size, J_test, x_test, S_test = 26, 0.0005, 1.5, 1.0
b = np.diag(np.sqrt(np.arange(1, size)), 1)
number = np.diag(np.arange(size)).astype(float)
shifts = 0.5 + (np.arange(300) + 0.5) / 300
H = np.zeros((300, 2 * size, 2 * size))
H[:, :size, :size] = number
H[:, size:, size:] = (number + math.sqrt(S_test) * (b + b.T)
                      + (S_test + shifts)[:, None, None] * np.eye(size))
H[:, :size, size:] = J_test * np.eye(size)
H[:, size:, :size] = J_test * np.eye(size)
levels, vectors = np.linalg.eigh(H)
start = 9
populations = (1 - np.exp(-x_test)) * np.exp(-x_test * np.arange(start))
transferred = []
for time in (150.0, 300.0):
    phased = vectors[:, size:, :] * np.exp(-1j * levels * time)[:, None, :]
    amplitude = phased @ vectors[:, :start, :].transpose(0, 2, 1)
    chance = (abs(amplitude) ** 2).sum(axis=1).mean(axis=0)
    transferred.append(chance @ populations)
rate_dynamics = (transferred[1] - transferred[0]) / 150
rate_golden = 2 * np.pi * J_test**2 * np.exp(ln_weight(1, S_test, x_test))
assert abs(rate_dynamics / rate_golden - 1) < 0.02


# Test: two Poisson processes, and activation energy by finite difference.
def ln_poisson(n, S, x):
    nbar = 1 / np.expm1(x)
    j = np.arange(200)
    return np.log(np.sum(poisson.pmf(n + j, S * nbar)
                         * poisson.pmf(j, S * (nbar + 1))))


for x in (1.0, 2.7, 8.0):
    for n in (1, 4):
        assert abs(ln_poisson(n, 20.0, x) - ln_weight(n, 20.0, x)) < 1e-8
        slope = (ln_poisson(n, 20.0, x - 1e-4)
                 - ln_poisson(n, 20.0, x + 1e-4)) / 2e-4
        assert abs(slope - activation_quanta(n, 20.0, x)) < 1e-5

# Worked example: rough values for polarons in CeO2, J chosen.
kB = constants.k / constants.e
hbar = constants.hbar / constants.e
quantum, reorganisation, J, spacing_nm = 0.07, 1.6, 0.01, 0.38
S = reorganisation / quantum
rate_unit = 2 * np.pi * J**2 / (hbar * quantum)

# Test: cold prefactor, its first thermal correction, and its maximum.
for n in range(1, 6):
    cold = -S + n * math.log(S) - math.lgamma(n + 1)
    assert abs(ln_prefactor(n, S, 20.0) - cold) < 1e-3
    correction = 15 * math.exp(-14) * (S**2 / (n + 1) - 2 * S + n)
    found = ln_prefactor(n, S, 14.0) - cold
    assert abs(found - correction) < 0.02 * abs(correction) + 1e-6
orders = np.arange(1, 46)
peak = int(orders[np.argmax(ln_prefactor(orders, S, 20.0))])
assert abs(peak - S) <= 1


# Test: large-order slope of ln A against activation energy.
def smooth_slope(n, S, x):
    ratio = n * np.sinh(x / 2) / S
    u = ratio / np.sqrt(1 + ratio**2)
    coth = 1 / np.tanh(x / 2)
    return (x * coth * u / 2 - np.arcsinh(ratio)) / ((1 + coth * u) / 2)


def exact_slope(n, S, x, step=0.5):
    rise = ln_prefactor(n + step, S, x) - ln_prefactor(n - step, S, x)
    run = (activation_quanta(n + step, S, x)
           - activation_quanta(n - step, S, x))
    return rise / run


for x in (2.7, 5.0, 12.0):
    assert abs(exact_slope(60, 400, x) / smooth_slope(60, 400, x) - 1) < 0.02
assert abs(smooth_slope(60, 400, 16.0) - math.log(400 / 60)) < 0.01
assert abs(exact_slope(60, 400, 0.1)) < 0.01 * exact_slope(60, 400, 12.0)

# Test: the hot limit is the Marcus rate.
for n in (0, 5, 10):
    x = 0.02
    marcus = -(S + n)**2 * x / (4 * S) - 0.5 * np.log(4 * np.pi * S / x)
    assert abs(ln_weight(n, S, x) - marcus) < 5e-3

# Test: at every temperature a larger mismatch means a slower hop.
for x in np.geomspace(0.05, 15, 40):
    assert np.all(np.diff(ln_weight(np.arange(0, 40), S, x)) < 0)

print(f"phonon energy {quantum:.3f} eV; reorganisation {reorganisation:.2f} eV")
print(f"coupling J {J:.3f} eV; site spacing {spacing_nm:.2f} nm")
print(f"Huang-Rhys sum S {S:.2f}; rate unit {rate_unit:.3e} 1/s")
print(f"exact dynamics / golden rule: {rate_dynamics / rate_golden:.4f}")
modes = 60
print(f"equal modes {modes}; s per mode {S / modes:.4f}")
print("n, ln C(N,n), ln(N^n/n!), n ln s, ln(S^n/n!)")
for n in range(1, 5):
    ways = n * math.log(modes) - math.lgamma(n + 1)
    cost = n * math.log(S / modes)
    print(f"{n} {math.log(math.comb(modes, n)):.3f} {ways:.3f} "
          f"{cost:.3f} {ways + cost:.3f}")
count_energy = 3 * quantum / (3 * math.log(S) - math.log(24))
print(f"E_MN from cold count, n=1 to 4: {count_energy:.4f} eV")
print(f"cold prefactor is largest at n = {peak}")

steps = np.arange(1, 5)
chords = {}
for T in (100.0, 300.0, 1000.0):
    x = quantum / (kB * T)
    energies = quantum * activation_quanta(steps, S, x)
    logs = ln_prefactor(steps, S, x) + np.log(rate_unit)
    rates = rate_unit * np.exp(ln_weight(steps, S, x))
    print(f"T {T:.0f} K, x {x:.3f}: n, rate 1/s, E_a eV, ln(A s)")
    for n, k, energy, log_a in zip(steps, rates, energies, logs):
        print(f"{n} {k:.3e} {energy:.4f} {log_a:.3f}")
    chords[T] = (logs[-1] - logs[0]) / (energies[-1] - energies[0])
    print(f"slope of ln A, n=1 to 4: {chords[T]:.3f} 1/eV")
    if T == 100.0:
        line = np.polyfit(energies, logs, 1)
        misfit = np.max(abs(logs - np.polyval(line, energies)))
        print(f"largest misfit of straight line in ln A: {misfit:.3f}")
    if T == 300.0:
        mobility = (spacing_nm * 1e-7)**2 * rates[0] / (kB * T)
        print(f"mobility scale, n=1, 300 K: {mobility:.2e} cm2/Vs")
assert chords[100.0] > chords[300.0] > chords[1000.0]

E_MN = 1 / chords[100.0]
T_iso = E_MN / kB
x_iso = quantum / (kB * T_iso)
true_ratio = np.exp(ln_weight(1, S, x_iso) - ln_weight(4, S, x_iso))
print(f"E_MN at 100 K: {E_MN:.4f} eV; extrapolated T_iso {T_iso:.0f} K")
print(f"true rate ratio n=1 / n=4 at T_iso: {true_ratio:.2f}")

# Neglected effect: an added soft bath, seven soft quanta per hard quantum.
soft_quantum, soft_reorganisation = quantum / 7, 0.1
S_soft = soft_reorganisation / soft_quantum


def ln_rate_soft(n, x):
    hard = np.arange(n - 12, n + 13)
    terms = ln_weight(hard, S, x) + ln_weight(7 * (n - hard), S_soft, x / 7)
    return (np.log(2 * np.pi * J**2 / (hbar * soft_quantum))
            + np.log(np.sum(np.exp(terms))))


x = quantum / (kB * 100.0)
assert abs(ln_rate_soft(2, x) - ln_rate_soft(-2, x) + 2 * x) < 1e-6
soft_energy, soft_log = [], []
for n in (1, 4):
    quanta = (ln_rate_soft(n, x - 1e-4) - ln_rate_soft(n, x + 1e-4)) / 2e-4
    soft_energy.append(quantum * quanta)
    soft_log.append(ln_rate_soft(n, x) + x * quanta)
soft_chord = (soft_log[1] - soft_log[0]) / (soft_energy[1] - soft_energy[0])
soft_factor = np.exp(ln_rate_soft(2, x) - ln_weight(2, S, x)) / rate_unit
print(f"soft bath: quantum {soft_quantum:.3f} eV, "
      f"reorganisation {soft_reorganisation:.2f} eV")
print(f"with soft bath, 100 K: slope {soft_chord:.3f} 1/eV")
print(f"with soft bath, 100 K: E_a n=1, 4: "
      f"{soft_energy[0]:.4f}, {soft_energy[1]:.4f} eV")
print(f"soft bath and finer energy grid change n=2 rate at 100 K by factor {soft_factor:.3f}")

# Neglected effects: strong electronic coupling and applied field.
for T in (100.0, 300.0):
    thermal = quantum / 2 / np.tanh(quantum / (2 * kB * T))
    crossing = np.pi**1.5 * J**2 / (quantum * np.sqrt(reorganisation * thermal))
    print(f"T {T:.0f} K: Landau-Zener exponent {crossing:.4f}, "
          f"J/effective kT {J / thermal:.3f}")
field_MV_cm = 1.0
drop = field_MV_cm * 1e8 * spacing_nm * 1e-9
field_factor = np.exp(ln_weight(2 - drop / quantum, S, x) - ln_weight(2, S, x))
print(f"field {field_MV_cm:.1f} MV/cm: energy drop per hop {drop:.4f} eV")
print(f"field speeds n=2 hop at 100 K, if interpolated in n, by factor {field_factor:.1f}")
print("done: every assertion held")
```

Output:

```
phonon energy 0.070 eV; reorganisation 1.60 eV
coupling J 0.010 eV; site spacing 0.38 nm
Huang-Rhys sum S 22.86; rate unit 1.364e+13 1/s
exact dynamics / golden rule: 0.9954
equal modes 60; s per mode 0.3810
n, ln C(N,n), ln(N^n/n!), n ln s, ln(S^n/n!)
1 4.094 4.094 -0.965 3.129
2 7.479 7.496 -1.930 5.565
3 10.441 10.491 -2.895 7.596
4 13.097 13.199 -3.860 9.339
E_MN from cold count, n=1 to 4: 0.0338 eV
cold prefactor is largest at n = 22
T 100 K, x 8.123: n, rate 1/s, E_a eV, ln(A s)
1 1.166e+01 0.0744 11.086
2 3.855e-02 0.1427 13.300
3 8.603e-05 0.2118 15.218
4 1.447e-07 0.2813 16.894
slope of ln A, n=1 to 4: 28.070 1/eV
largest misfit of straight line in ln A: 0.153
T 300 K, x 2.708: n, rate 1/s, E_a eV, ln(A s)
1 5.385e+05 0.2773 23.922
2 1.229e+05 0.3174 23.997
3 2.587e+04 0.3608 24.118
4 5.029e+03 0.4073 24.279
slope of ln A, n=1 to 4: 2.741 1/eV
mobility scale, n=1, 300 K: 3.01e-08 cm2/Vs
T 1000 K, x 0.812: n, rate 1/s, E_a eV, ln(A s)
1 4.993e+09 0.3742 26.673
2 3.236e+09 0.4117 26.675
3 2.059e+09 0.4509 26.678
4 1.286e+09 0.4918 26.682
slope of ln A, n=1 to 4: 0.074 1/eV
E_MN at 100 K: 0.0356 eV; extrapolated T_iso 413 K
true rate ratio n=1 / n=4 at T_iso: 28.01
soft bath: quantum 0.010 eV, reorganisation 0.10 eV
with soft bath, 100 K: slope 27.741 1/eV
with soft bath, 100 K: E_a n=1, 4: 0.0882, 0.2858 eV
soft bath and finer energy grid change n=2 rate at 100 K by factor 0.091
T 100 K: Landau-Zener exponent 0.0336, J/effective kT 0.286
T 300 K: Landau-Zener exponent 0.0314, J/effective kT 0.250
field 1.0 MV/cm: energy drop per hop 0.0380 eV
field speeds n=2 hop at 100 K, if interpolated in n, by factor 23.6
done: every assertion held
```
